# Why low-order perturbation theory gives the exact Morse levels: a numerical check

```python
# RESULT UNDER TEST
# Morse well V(x) = D (1 - exp(-a x))^2, mass m, hbar = 1:
# second-order cubic + first-order quartic shift = -(a^2 / 2m) (n + 1/2)^2,
# which added to omega (n + 1/2) gives every exact bound level.
# The shape (n + 1/2)^2 alone is not sufficient: the well truncated after x^4
# has the same shift but different levels.
# Symbols: omega = a sqrt(2D/m), eps^2 = a^2/(m omega) = omega/(2D),
# q = sqrt(m omega) x, nu = n + 1/2. Bound levels need nu < 1/eps^2.
from fractions import Fraction
import numpy as np
import sympy as sp
from scipy import constants as const


def grid_levels(potential, x, hbar2_over_m):
    """Eigenpairs of -(hbar^2/2m) d2/dx2 + V on a uniform sinc grid."""
    step = x[1] - x[0]
    idx = np.arange(len(x))
    diff = idx[:, None] - idx[None, :]
    safe = np.where(diff == 0, 1, diff)
    kinetic = np.where(diff == 0, np.pi**2 / 3, 2.0 * (-1.0)**diff / safe**2)
    ham = 0.5 * hbar2_over_m / step**2 * kinetic + np.diag(potential(x))
    return np.linalg.eigh(ham)


# ---- Taylor coefficients of (1 - exp(-y))^2 from its definition
y = sp.symbols('y')
max_power = 10
poly = sp.series((1 - sp.exp(-y))**2, y, 0, max_power + 1).removeO()
taylor = {}
for k in range(3, max_power + 1):
    c = sp.Rational(sp.expand(poly).coeff(y, k))
    taylor[k] = Fraction(int(c.p), int(c.q))
truncated_taylor = {3: taylor[3], 4: taylor[4]}


def apply_q_power(state, power):
    """Apply (a + a^dagger)^power in the basis (a^dagger)^k |0>."""
    for _ in range(power):
        new = {}
        for k, c in state.items():
            new[k + 1] = new.get(k + 1, 0) + c
            if k > 0:
                new[k - 1] = new.get(k - 1, 0) + k * c
        state = new
    return state


def perturbation_series(coeffs, n, max_order=8):
    """Exact rational coefficients of eps^p in E_n/omega, p = 1..max_order."""
    states, energies = [{n: Fraction(1)}], [Fraction(0)]
    for p in range(1, max_order + 1):
        total = {}
        for j in range(1, p + 1):
            if j + 2 in coeffs:
                for k, c in apply_q_power(states[p - j], j + 2).items():
                    total[k] = total.get(k, 0) + coeffs[j + 2] * c / 4
        energies.append(total.get(n, Fraction(0)))
        for j in range(1, p + 1):
            for k, c in states[p - j].items():
                total[k] = total.get(k, 0) - energies[j] * c
        states.append({k: -c / (k - n) for k, c in total.items() if k != n})
    assert all(energies[p] == 0 for p in range(1, max_order + 1, 2))
    return {p: energies[p] / 2**(p // 2) for p in range(2, max_order + 1, 2)}


truncated_series = {}
for n in range(4):
    full = perturbation_series(taylor, n)
    cut = perturbation_series(truncated_taylor, n)
    assert full[2] == cut[2] == -Fraction(2 * n + 1, 2)**2 / 2
    assert full[4] == full[6] == full[8] == 0
    assert cut[4] != 0
    truncated_series[n] = cut

# The truncated well's series against diagonalization at weak anharmonicity
eps_small = 0.05
q_grid = np.arange(-9.0, 9.01, 0.15)
ev, _ = grid_levels(lambda q: q**2 / 2 - eps_small * q**3 / 2
                    + 7 * eps_small**2 * q**4 / 24, q_grid, 1.0)
for n in range(2):
    cut = truncated_series[n]
    series_value = n + 0.5 + sum(float(c) * eps_small**p for p, c in cut.items())
    fourth = abs(float(cut[4])) * eps_small**4
    assert abs(ev[n] - series_value) < 1e-2 * fourth

# ---- Factorization: ladder-built states obey the Morse equation
eps = sp.symbols('epsilon', positive=True)   # here y stands for exp(-eps q)


def d_dq(f):
    return -eps * y * sp.diff(f, y)


def superpotential(j):
    return (1 - y) / eps - eps * (j + sp.Rational(1, 2))


morse = (1 - y)**2 / (2 * eps**2)
for n in range(4):
    w_n = superpotential(n)
    f = sp.Integer(1)               # state = f * exp(-integral of w_n)
    for j in range(n - 1, -1, -1):
        f = sp.expand(-d_dq(f) + (w_n + superpotential(j)) * f)
    nu = n + sp.Rational(1, 2)
    second = d_dq(d_dq(f)) - 2 * w_n * d_dq(f) + (w_n**2 - d_dq(w_n)) * f
    residual = -second / 2 + (morse - nu + eps**2 * nu**2 / 2) * f
    assert sp.expand(residual) == 0 and f != 0
j = sp.symbols('j')
w_a, w_b = superpotential(j), superpotential(j + 1)
gap = (w_a**2 + d_dq(w_a) - w_b**2 + d_dq(w_b)) / 2
assert sp.expand(gap - 1 + eps**2 * (j + 1)) == 0

# ---- Level count in shallow wells, 1/eps^2 = depth_number
for depth_number, expected in ((2.3, 2), (2.7, 3)):
    e = depth_number**-0.5
    ev, _ = grid_levels(lambda q: (1 - np.exp(-e * q))**2 / (2 * e**2),
                        np.arange(-4.0, 80.0, 0.12), 1.0)
    assert np.sum(ev < depth_number / 2) == expected

# ---- Worked example: rough Si-H stretch parameters, eV and angstrom
D, a = 3.0, 1.6
mass_h = const.m_p + const.m_e
mass_si = 28.0 * const.atomic_mass


def mass_factor(mass):
    """hbar^2/mass in eV angstrom^2."""
    return const.hbar**2 / mass / const.e * 1e20


reduced_mass = mass_h * mass_si / (mass_h + mass_si)
h2m = mass_factor(reduced_mass)
omega = a * np.sqrt(2 * D * h2m)
unit_shift = h2m * a**2
eps2 = omega / (2 * D)
length = np.sqrt(h2m / omega)
n_levels = int(np.ceil(1 / eps2 - 0.5))
ns = np.arange(n_levels)
nus = ns + 0.5

# Oscillator matrix elements by Gauss-Hermite quadrature
n_basis = n_levels + 4
t, weight = np.polynomial.hermite.hermgauss(40)
h = np.zeros((n_basis, len(t)))
h[0] = np.pi**-0.25
h[1] = np.sqrt(2) * t * h[0]
for k in range(1, n_basis - 1):
    h[k + 1] = np.sqrt(2 / (k + 1)) * t * h[k] - np.sqrt(k / (k + 1)) * h[k - 1]
cube = (h * weight * t**3) @ h.T
fourth_power = np.diag((h * weight * t**4) @ h.T)
cubic_sum = np.array([sum(cube[m, n]**2 / (n - m) for m in range(n_basis)
                          if m != n) for n in ns])
cubic = (D * a**3 * length**3)**2 / omega * cubic_sum
quartic = 7 / 12 * D * a**4 * length**4 * fourth_power[:n_levels]
assert np.allclose(cubic, -unit_shift * (30*ns**2 + 30*ns + 11) / 32, rtol=1e-9)
assert np.allclose(quartic, unit_shift * (14*ns**2 + 14*ns + 7) / 32, rtol=1e-9)
assert np.allclose(cubic + quartic, -unit_shift * nus**2 / 2, rtol=1e-8)

# Shift is proportional to nu^2 for h = 7 g^2/6 and not for another ratio
for ratio, proportional in ((7 / 6, True), (1.0, False), (1.4, False)):
    scaled = (cubic_sum + ratio * fourth_power[:n_levels]) / nus**2
    assert (np.ptp(scaled) < 1e-8) == proportional

total = omega * nus + cubic + quartic
x = np.arange(-1.0, 16.0, 0.025)
exact, vectors = grid_levels(lambda r: D * (1 - np.exp(-a * r))**2, x, h2m)
assert np.sum(exact < D) == n_levels
max_error = np.max(np.abs(exact[:n_levels] - total))
assert max_error < 1e-7

x_cut = np.arange(-1.2, 2.6, 0.015)
cut_levels, _ = grid_levels(lambda r: D * ((a*r)**2 - (a*r)**3
                            + 7 / 12 * (a*r)**4), x_cut, h2m)
assert abs(cut_levels[1] - total[1]) > 1e-4

# ---- Shift of the 0 -> 1 transition under changed assumptions
# Infinite Si mass is a limit only: Si phonons lie far below the stretch, so
# a real lattice leaves the Si atom nearly free in this motion.
# The quartic shift is first order in oscillator states; diagonalizing the
# Morse well with the added term gives about +1.6 meV.
fundamental = total[1] - total[0]
h2m_rigid = mass_factor(mass_h)
rigid = a * np.sqrt(2 * D * h2m_rigid) - h2m_rigid * a**2
density = vectors[:, :2]**2
mean_x = density.T @ x
bond, bend_quantum = 1.5, 0.08
bend_kinetic = 2 * bend_quantum / 4
inverse_square = density.T @ (bond / (bond + x))**2
bend_shift = bend_kinetic * (inverse_square[1] - inverse_square[0])
field_mv_cm, charge = 5.0, 0.1
field_shift = charge * field_mv_cm * 1e8 * 1e-10 * (mean_x[1] - mean_x[0])
quartic_shift = 0.1 * (quartic[1] - quartic[0])
temperature = 400.0
occupation = np.exp(-fundamental * const.e / (const.k * temperature))


def outer_turning_point(energy):
    return -np.log(1 - np.sqrt(energy / D)) / a


print(f"depth D (rough input) = {D:.1f} eV")
print(f"range parameter a (rough input) = {a:.1f} 1/angstrom")
print(f"silicon mass (input) = {mass_si/const.atomic_mass:.1f} u")
print(f"reduced mass = {reduced_mass/const.atomic_mass:.4f} u")
print(f"hbar^2/m = {h2m:.6f} eV angstrom^2")
print(f"hbar omega = {omega:.6f} eV")
print(f"hbar^2 a^2/m = {unit_shift:.6f} eV")
print(f"eps^2 = {eps2:.5f}, 1/eps^2 = {1/eps2:.3f} (no unit)")
print(f"oscillator length = {length:.4f} angstrom")
print(f"number of bound levels = {n_levels}")
print("n, harmonic, cubic, quartic, sum, grid (eV)")
for n in (0, 1, 2, 5, 10, n_levels - 1):
    print(f"{n:2d} {omega*nus[n]:.6f} {cubic[n]:.6f} {quartic[n]:.6f} "
          f"{total[n]:.6f} {exact[n]:.6f}")
print(f"largest |sum - grid|, all levels = {max_error:.1e} eV")
beyond = omega * (n_levels + 0.5) - unit_shift * (n_levels + 0.5)**2 / 2
print(f"formula at n={n_levels}, where no level exists = {beyond:.6f} eV")
print("truncated well: n, grid level (eV), minus Morse (meV)")
for n in (0, 1, 2, 5):
    print(f"{n:2d} {cut_levels[n]:.6f} {1e3*(cut_levels[n]-total[n]):.3f}")
for n in range(3):
    print(f"truncated well eps^4 coefficient, n={n}: {truncated_series[n][4]}"
          f" = {float(truncated_series[n][4]):.4f} (units of omega)")
wavenumber = fundamental * const.e / (const.h * const.c) / 100
print(f"0->1 transition = {fundamental:.6f} eV = {wavenumber:.0f} 1/cm")
print(f"1->2 transition = {total[2]-total[1]:.6f} eV")
print("shift of the 0->1 transition under changed assumptions:")
print(f"infinite Si mass (not a real lattice): {1e3*(rigid-fundamental):.2f} meV")
print(f"bond length, bend quantum (rough): {bond} angstrom, {bend_quantum} eV")
print(f"bend kinetic coupling, first order: {1e3*bend_shift:.2f} meV")
print(f"field, bond charge (rough): {field_mv_cm} MV/cm, {charge} e")
print(f"mean stretch, n=0 and n=1: {mean_x[0]:.4f}, {mean_x[1]:.4f} angstrom")
print(f"field shift, magnitude: {1e3*abs(field_shift):.2f} meV")
print(f"quartic coefficient raised 10% (first order, oscillator states): {1e3*quartic_shift:.2f} meV")
print(f"n=1 to n=0 population at {temperature:.0f} K: {occupation:.1e}")
for n in (1, 5, 10, n_levels - 1):
    print(f"outer turning point, n={n}: "
          f"{outer_turning_point(total[n]):.2f} angstrom")
print("tests ok")
```

Output:

```
depth D (rough input) = 3.0 eV
range parameter a (rough input) = 1.6 1/angstrom
silicon mass (input) = 28.0 u
reduced mass = 0.9728 u
hbar^2/m = 0.004297 eV angstrom^2
hbar omega = 0.256908 eV
hbar^2 a^2/m = 0.011000 eV
eps^2 = 0.04282, 1/eps^2 = 23.355 (no unit)
oscillator length = 0.1293 angstrom
number of bound levels = 23
n, harmonic, cubic, quartic, sum, grid (eV)
 0 0.128454 -0.003781 0.002406 0.127079 0.127079
 1 0.385362 -0.024407 0.012032 0.372987 0.372987
 2 0.642271 -0.065658 0.031282 0.607895 0.607895
 5 1.412995 -0.313165 0.146785 1.246616 1.246616
10 2.697536 -1.138188 0.531796 2.091145 2.091145
22 5.780435 -5.222052 2.437599 2.995983 2.995983
largest |sum - grid|, all levels = 7.1e-14 eV
formula at n=23, where no level exists = 2.999884 eV
truncated well: n, grid level (eV), minus Morse (meV)
 0 0.127292 0.213
 1 0.375309 2.322
 2 0.617794 9.899
 5 1.347457 100.841
truncated well eps^4 coefficient, n=0: 41/96 = 0.4271 (units of omega)
truncated well eps^4 coefficient, n=1: 407/96 = 4.2396 (units of omega)
truncated well eps^4 coefficient, n=2: 1625/96 = 16.9271 (units of omega)
0->1 transition = 0.245908 eV = 1983 1/cm
1->2 transition = 0.234908 eV
shift of the 0->1 transition under changed assumptions:
infinite Si mass (not a real lattice): -4.12 meV
bond length, bend quantum (rough): 1.5 angstrom, 0.08 eV
bend kinetic coupling, first order: -1.26 meV
field, bond charge (rough): 5.0 MV/cm, 0.1 e
mean stretch, n=0 and n=1: 0.0204, 0.0626 angstrom
field shift, magnitude: 0.21 meV
quartic coefficient raised 10% (first order, oscillator states): 0.96 meV
n=1 to n=0 population at 400 K: 8.0e-04
outer turning point, n=1: 0.27 angstrom
outer turning point, n=5: 0.65 angstrom
outer turning point, n=10: 1.13 angstrom
outer turning point, n=22: 4.57 angstrom
tests ok
```
